# Substrate current from impact ionisation in an exponentially rising drain field: verification in Python

```python
"""Substrate-to-drain current ratio from impact ionisation near a drain.

Result under test: for alpha = A exp(-B/F) and F = F0 exp(x/l), peak Fm,
  S = integral of alpha dx = A l [E1(B/Fm) - E1(B/F0)]
    ~ (A l Fm/B) exp(-B/Fm)
when B/Fm >> 1 and B/F0 - B/Fm >> 1. For S << 1, S = Isub/Id.
A: 1/nm; B, F0, Fm: MV/cm; l and all lengths: nm; energies: eV.
E1 is the exponential integral. Device parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import exp1

A, B = 0.07, 1.2
rise_length, F0, Fm = 200.0, 0.03, 0.2
heat_length = 50.0        # energy relaxation length
fall_length = 50.0        # decay length of the field inside the drain
threshold = 1.2           # ionisation threshold energy
gap, tunnel_mass = 1.1, 0.2
phonon_energy, T_ref, T_hot = 0.06, 300.0, 400.0
volt_per_field_nm = 1e8 * 1e-9    # (MV/cm) times nm, in volts


def integrate(function, start, stop):
    return quad(function, start, stop, epsabs=1e-14, epsrel=1e-11,
                limit=300)[0]


def region_length(peak, foot=F0):
    return rise_length * np.log(peak / foot)


def field(x):
    return F0 * np.exp(x / rise_length)


def alpha(local_field, a=A, b=B):
    return a * np.exp(-b / local_field)


def direct_sum(peak, a=A, b=B):
    return integrate(lambda x: alpha(field(x), a, b), 0, region_length(peak))


# Exact integral, simple formula and bounds in the example
z, z0 = B / Fm, B / F0
L = region_length(Fm)
S = direct_sum(Fm)
closed = A * rise_length * (exp1(z) - exp1(z0))
simple = A * rise_length * Fm / B * np.exp(-B / Fm)
lower = A * rise_length * Fm / (B + Fm) * np.exp(-B / Fm)
assert abs(S / closed - 1) < 1e-8
assert lower < S < simple

# Approach to the limit, from the defining integral scaled by its peak
excess = {}
for trial_z in (3.0, 6.0, 12.0, 24.0, 48.0):
    scaled = integrate(
        lambda s: np.exp(-trial_z * np.expm1(s)), 0, np.log(20.0))
    r = trial_z * scaled
    assert trial_z / (trial_z + 1) < r < 1
    # The alternating expansion bounds the error by its next term.
    assert abs(trial_z * (1 - r) - (1 - 2 / trial_z)) < 6 / trial_z**2
    excess[trial_z] = 100 * (1 / r - 1)

# Large B/Fm does not suffice when the field hardly rises
bad_z, bad_foot = 20.0, 0.95
full = integrate(lambda s: np.exp(-bad_z * np.expm1(s)), 0, np.log(20.0))
short = integrate(lambda s: np.exp(-bad_z * np.expm1(s)),
                  0, -np.log(bad_foot))
missing = 1 - short / full
foot_ratio = exp1(bad_z / bad_foot) / exp1(bad_z)
foot_bound = ((bad_z + 1) * bad_foot / bad_z
              * np.exp(-bad_z / bad_foot + bad_z))
assert abs(missing - foot_ratio) < 1e-8
assert 0.1 < missing < foot_bound
example_foot = exp1(z0) / exp1(z)
assert example_foot < (z + 1) / z0 * np.exp(z - z0)

# Width of the ionising region and sensitivity to peak field
width = rise_length * Fm / B
inside = integrate(lambda x: alpha(field(x)), L - width, L) / S
inside_formula = 1 - exp1(z * np.exp(1 / z)) / exp1(z)
assert abs(inside - inside_formula) < 1e-7
step = 1e-3
slope = (np.log(direct_sum(Fm * (1 + step)))
         - np.log(direct_sum(Fm * (1 - step)))) / (
             np.log1p(step) - np.log1p(-step))
slope_formula = np.exp(-z) / exp1(z)
assert abs(slope / slope_formula - 1) < 1e-3
assert z < slope < z + 1


# Current balance, with total current 1 and hole coefficient k * alpha
def current_ratio(peak, k):
    length = region_length(peak)
    solution = solve_ivp(
        lambda x, j: alpha(field(x)) * (j + k * (1 - j)),
        (length, 0), [1.0], rtol=1e-10, atol=1e-13)
    assert solution.success
    return 1 - solution.y[0, -1]


strong_peak = 0.4
S_strong = direct_sum(strong_peak)
strong = [current_ratio(strong_peak, k) for k in (0.0, 0.5, 1.0)]
assert abs(strong[0] - (1 - np.exp(-S_strong))) < 1e-7
assert abs(strong[2] - S_strong) < 1e-7
assert strong[0] < strong[1] < strong[2]
ratio_balance = current_ratio(Fm, 0.0)
assert abs(ratio_balance - (1 - np.exp(-S))) < 1e-8


# Delayed heating: state holds effective field and accumulated ionisation
def heated(local_field, span, initial):
    solution = solve_ivp(
        lambda x, y: [(local_field(x) - y[0]) / heat_length, alpha(y[0])],
        (0, span), initial, rtol=1e-10, atol=1e-14)
    assert solution.success
    return solution.y[:, -1]


at_peak = heated(field, L, [F0, 0.0])
factor = 1 + heat_length / rise_length
peak_formula = Fm / factor + F0 * (1 - 1 / factor) * np.exp(-L / heat_length)
assert abs(at_peak[0] / peak_formula - 1) < 1e-7
delayed = at_peak[1]
delayed_formula = A * rise_length * exp1(z * factor)
# The decaying entrance term is left out of the compact formula.
assert abs(delayed / delayed_formula - 1) < 2e-3
after_drain = heated(lambda y: Fm * np.exp(-y / fall_length),
                     8 * fall_length, at_peak)
delayed_total = after_drain[1]
assert delayed < delayed_total < S

# Local ionisation beyond the peak, and a field of zero initial slope
drain_part = integrate(lambda y: alpha(Fm * np.exp(-y / fall_length)),
                       0, 8 * fall_length)
assert abs(drain_part / S - fall_length / rise_length) < 1e-6
flat_start = integrate(
    lambda x: alpha(F0 * np.cosh(x / rise_length)),
    0, rise_length * np.arccosh(Fm / F0))
flat_change = flat_start / S - 1
assert F0**2 / (2 * Fm**2) < flat_change < F0**2 / Fm**2

# Energy gained by an electron that loses none on the way, and the
# ionisation counted before such an electron reaches threshold
drop = integrate(field, 0, L) * volt_per_field_nm
assert abs(drop - rise_length * (Fm - F0) * volt_per_field_nm) < 1e-9
threshold_field = F0 + threshold / (rise_length * volt_per_field_nm)
threshold_x = region_length(threshold_field)
energy_there = integrate(field, 0, threshold_x) * volt_per_field_nm
assert abs(energy_there - threshold) < 1e-9
below = integrate(lambda x: alpha(field(x)), 0, threshold_x) / S

# Hotter lattice: phonon scattering shortens the mean free path
k_eV = const.k / const.e


def relative_path(temperature):
    return np.tanh(phonon_energy / (2 * k_eV * temperature))


levels = np.arange(200)
for temperature in (T_ref, T_hot):
    weights = np.exp(-levels * phonon_energy / (k_eV * temperature))
    occupation = np.sum(levels * weights) / np.sum(weights)
    assert abs(1 / (2 * occupation + 1) - relative_path(temperature)) < 1e-12
path_factor = relative_path(T_ref) / relative_path(T_hot)
S_hot = direct_sum(Fm, A * path_factor, B * path_factor)
assert S_hot < S

# Band-to-band tunnelling through a triangular barrier
mass = tunnel_mass * const.m_e
gap_joule = gap * const.e
force = const.e * Fm * 1e8
barrier_width = gap_joule / force
wkb = 2 * barrier_width * np.sqrt(2 * mass * gap_joule) / const.hbar * quad(
    lambda t: np.sqrt(1 - t), 0, 1)[0]
wkb_formula = (4 * np.sqrt(2 * mass) * gap_joule**1.5
               / (3 * const.hbar * force))
assert abs(wkb / wkb_formula - 1) < 1e-8

print(f"A (rough) = {A:.3f} /nm")
print(f"B (rough) = {B:.2f} MV/cm")
print(f"Field rise length l = {rise_length:.0f} nm")
print(f"Entrance field F0 = {F0:.3f} MV/cm")
print(f"Peak field Fm = {Fm:.3f} MV/cm")
print(f"Region length L = {L:.1f} nm")
print(f"Voltage drop over region = {drop:.2f} V")
print(f"A l = {A * rise_length:.2f} (no unit)")
print(f"z = B/Fm = {z:.2f}; z0 = B/F0 = {z0:.2f} (no unit)")
print(f"E1(z) = {exp1(z):.5e} (no unit)")
print(f"exp(-z) = {np.exp(-z):.5e} (no unit)")
print(f"Integral S, quadrature = {S:.5e} (no unit)")
print(f"Integral S, E1 formula = {closed:.5e} (no unit)")
print(f"Simple formula = {simple:.5e} (no unit)")
print(f"Lower bound = {lower:.5e} (no unit)")
print(f"Simple formula too large by {100 * (simple / S - 1):.2f} %")
print(f"Foot fraction E1(z0)/E1(z) = {example_foot:.2e} (no unit)")
print(f"Isub/Id from current balance = {ratio_balance:.5e} (no unit)")
print(f"Ionising width l Fm/B = {width:.2f} nm = {10 * width:.1f} angstrom")
print(f"Share of S within that width = {100 * inside:.1f} %")
print(f"d ln S / d ln Fm = {slope:.3f} (no unit)")
for trial_z, percent in excess.items():
    print(f"Simple formula excess at z={trial_z:.0f}: {percent:.2f} %")
print(f"Weak-rise case: z = {bad_z:.0f}, F0/Fm = {bad_foot:.2f} (no unit)")
print(f"Weak-rise case: missing share = {100 * missing:.1f} %")
print(f"Strong case: Fm = {strong_peak:.2f} MV/cm")
print(f"Strong case: S = {S_strong:.5f} (no unit)")
for k, value in zip((0.0, 0.5, 1.0), strong):
    print(f"Strong case: Isub/Id at k={k:.1f}: {value:.5f} (no unit)")
print(f"Heating length lambda (rough) = {heat_length:.0f} nm")
print(f"B multiplier 1+lambda/l = {factor:.3f} (no unit)")
print(f"Effective field at peak = {at_peak[0]:.4f} MV/cm")
print(f"S with delayed heating = {delayed:.4e} (no unit)")
print(f"Delayed-heating E1 formula = {delayed_formula:.4e} (no unit)")
print(f"Local S / delayed S = {S / delayed:.2f} (no unit)")
print(f"Drain field fall length (rough) = {fall_length:.0f} nm")
print(f"Local drain-side addition = {100 * drain_part / S:.1f} % of S")
print(f"Delayed S including drain = {delayed_total:.4e} (no unit)")
print(f"Zero-slope start changes S by {100 * flat_change:+.2f} %")
print(f"Ionisation threshold (rough) = {threshold:.2f} eV")
print(f"Field at threshold if no energy is lost = {threshold_field:.3f} MV/cm")
print(f"Share of S below that field = {100 * below:.4f} %")
print(f"Phonon energy (rough) = {phonon_energy:.3f} eV")
print(f"Temperatures = {T_ref:.0f} K and {T_hot:.0f} K")
print(f"A and B multiplier when hot = {path_factor:.4f} (no unit)")
print(f"S when hot = {S_hot:.4e} (no unit)")
print(f"S hot / S reference = {S_hot / S:.3f} (no unit)")
print(f"Tunnelling gap (rough) = {gap:.2f} eV")
print(f"Tunnelling mass (rough) = {tunnel_mass:.2f} electron masses")
print(f"Tunnelling WKB exponent = {wkb:.1f} (no unit)")
print("all tests passed")
```

Printed output:

```
A (rough) = 0.070 /nm
B (rough) = 1.20 MV/cm
Field rise length l = 200 nm
Entrance field F0 = 0.030 MV/cm
Peak field Fm = 0.200 MV/cm
Region length L = 379.4 nm
Voltage drop over region = 3.40 V
A l = 14.00 (no unit)
z = B/Fm = 6.00; z0 = B/F0 = 40.00 (no unit)
E1(z) = 3.60082e-04 (no unit)
exp(-z) = 2.47875e-03 (no unit)
Integral S, quadrature = 5.04115e-03 (no unit)
Integral S, E1 formula = 5.04115e-03 (no unit)
Simple formula = 5.78376e-03 (no unit)
Lower bound = 4.95750e-03 (no unit)
Simple formula too large by 14.73 %
Foot fraction E1(z0)/E1(z) = 2.88e-16 (no unit)
Isub/Id from current balance = 5.02847e-03 (no unit)
Ionising width l Fm/B = 33.33 nm = 333.3 angstrom
Share of S within that width = 71.0 %
d ln S / d ln Fm = 6.884 (no unit)
Simple formula excess at z=3: 27.19 %
Simple formula excess at z=6: 14.73 %
Simple formula excess at z=12: 7.77 %
Simple formula excess at z=24: 4.01 %
Simple formula excess at z=48: 2.04 %
Weak-rise case: z = 20, F0/Fm = 0.95 (no unit)
Weak-rise case: missing share = 33.2 %
Strong case: Fm = 0.40 MV/cm
Strong case: S = 0.18268 (no unit)
Strong case: Isub/Id at k=0.0: 0.16696 (no unit)
Strong case: Isub/Id at k=0.5: 0.17458 (no unit)
Strong case: Isub/Id at k=1.0: 0.18268 (no unit)
Heating length lambda (rough) = 50 nm
B multiplier 1+lambda/l = 1.250 (no unit)
Effective field at peak = 0.1600 MV/cm
S with delayed heating = 9.2196e-04 (no unit)
Delayed-heating E1 formula = 9.2163e-04 (no unit)
Local S / delayed S = 5.47 (no unit)
Drain field fall length (rough) = 50 nm
Local drain-side addition = 25.0 % of S
Delayed S including drain = 2.5702e-03 (no unit)
Zero-slope start changes S by +1.54 %
Ionisation threshold (rough) = 1.20 eV
Field at threshold if no energy is lost = 0.090 MV/cm
Share of S below that field = 0.0315 %
Phonon energy (rough) = 0.060 eV
Temperatures = 300 K and 400 K
A and B multiplier when hot = 1.1705 (no unit)
S when hot = 1.8435e-03 (no unit)
S hot / S reference = 0.366 (no unit)
Tunnelling gap (rough) = 1.10 eV
Tunnelling mass (rough) = 0.20 electron masses
Tunnelling WKB exponent = 176.2 (no unit)
all tests passed
```
